# Icosahedral reduction of orbital shells and the frontier levels of C60: a numerical check

```python
# Result under test: orbital harmonics of degree l reduce under the full
# icosahedral group as
#   0: ag   1: t1u   2: hg   3: t2u+gu   4: gg+hg   5: t1u+t2u+hu
#   6: ag+t1g+gg+hg
# so a d shell is unsplit, and the l=5 group supplies HOMO hu and LUMO t1u
# of C60 in the Hueckel model, while its t2u member lies above t1g.
# Symbols: l = degree of harmonics, L = multipole degree of a potential,
# x = Hueckel eigenvalue in E = alpha + x*beta (beta < 0),
# g/u = even/odd under inversion, t1 = representation of a vector.
import numpy as np
from math import factorial, pi, sqrt
from scipy.special import lpmv, eval_legendre


def harmonics(l, points):
    """Real orthonormal spherical harmonics, one column per component."""
    z = np.clip(points[:, 2], -1, 1)
    azimuth = np.arctan2(points[:, 1], points[:, 0])
    columns = []
    for m in range(-l, l + 1):
        k = abs(m)
        norm = sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))
        if m != 0:
            norm *= sqrt(2)
        angular = np.cos(k*azimuth) if m >= 0 else np.sin(k*azimuth)
        columns.append(norm*lpmv(k, l, z)*angular)
    return np.array(columns).T


def group_levels(values, gap):
    """Index groups of equal eigenvalues in a sorted list."""
    cuts = np.where(np.diff(values) > gap)[0] + 1
    return np.split(np.arange(len(values)), cuts)


# Icosahedron, and its rotations from images of one ordered adjacent pair
golden = (1 + sqrt(5))/2
vertices = []
for s in (1, -1):
    for t in (golden, -golden):
        vertices += [(0, s, t), (s, t, 0), (t, 0, s)]
vertices = np.array(vertices, float)/sqrt(1 + golden**2)
pairs = [(a, b) for a in vertices for b in vertices
         if abs(a @ b - 1/sqrt(5)) < 1e-9]
assert len(pairs) == 60


def frame(pair):
    a, b = pair
    return np.array([a, b, np.cross(a, b)]).T


inverse_frame = np.linalg.inv(frame(pairs[0]))
rotations = np.array([frame(p) @ inverse_frame for p in pairs])
for R in rotations:
    assert np.allclose(R @ R.T, np.eye(3)) and np.linalg.det(R) > 0
    assert np.allclose((vertices @ R.T @ vertices.T).max(axis=1), 1)
operations = np.concatenate([rotations, -rotations])
cosines = (np.trace(rotations, axis1=1, axis2=2) - 1)/2
angles = np.degrees(np.arccos(np.clip(cosines, -1, 1)))
class_angles = [0, 72, 144, 120, 180]
members = [np.where(abs(angles - a) < 1e-3)[0] for a in class_angles]
for indices in members:
    conjugates = rotations @ rotations[indices[0]] @ rotations.transpose(0, 2, 1)
    distinct = np.unique(np.round(conjugates.reshape(60, 9), 6) + 0.0, axis=0)
    assert len(distinct) == len(indices)
assert sum(len(i) for i in members) == 60

# Representation matrices obtained by actually rotating the functions
rng = np.random.default_rng(4)
points = rng.normal(size=(80, 3))
points /= np.linalg.norm(points, axis=1)[:, None]
matrices, traces = {}, {}
for l in range(7):
    inverse = np.linalg.pinv(harmonics(l, points))
    matrices[l] = np.array([inverse @ harmonics(l, points @ R)
                            for R in operations])
    traces[l] = np.trace(matrices[l], axis1=1, axis2=2)
    for angle, indices in zip(class_angles, members):
        half = np.radians(angle)/2
        formula = 2*l + 1 if angle == 0 else np.sin((2*l+1)*half)/np.sin(half)
        assert np.allclose(traces[l][indices], formula, atol=1e-8)
        assert np.allclose(traces[l][indices + 60], (-1)**l*formula, atol=1e-8)

# Irreducible characters, with g from five triads of twofold axes
axes = []
for a, b in pairs:
    axis = (a + b)/np.linalg.norm(a + b)
    if all(abs(axis @ other) < 1 - 1e-8 for other in axes):
        axes.append(axis)
axes = np.array(axes)
triads = {frozenset([i] + [j for j in range(len(axes))
                          if abs(axes[i] @ axes[j]) < 1e-8])
          for i in range(len(axes))}
assert len(axes) == 15 and len(triads) == 5
assert all(len(triad) == 3 for triad in triads)
fixed_triads = []
for R in rotations:
    image = np.argmax(abs(axes @ (axes @ R.T).T), axis=0)
    fixed_triads.append(sum({int(image[i]) for i in triad} == set(triad)
                            for triad in triads))
fixed_triads = np.array(fixed_triads, float)
character = {"a": np.ones(60), "t1": traces[1][:60]}
character["t2"] = traces[3][:60] - (fixed_triads - 1)
character["g"] = fixed_triads - 1
character["h"] = traces[2][:60]
table = np.array(list(character.values()))
assert np.allclose(table @ table.T/60, np.eye(5), atol=1e-8)
assert round(sum(row[members[0][0]]**2 for row in table)) == 60
full_character = {}
for parity, sign in (("g", 1), ("u", -1)):
    for name, row in character.items():
        full_character[name + parity] = np.concatenate([row, sign*row])


def reduce_character(trace_list):
    parts = []
    for name, row in full_character.items():
        count = np.mean(row*trace_list)
        assert abs(count - round(count)) < 1e-6
        parts += [name]*int(round(count))
    return "+".join(parts)


print("Characters by class (angle in degrees, number of rotations)")
for angle, indices in zip(class_angles, members):
    values = " ".join(f"{n}={character[n][indices].mean() + 1e-12:.4f}"
                      for n in character)
    print(f"angle {angle}, size {len(indices)}: {values}")
claimed = ["ag", "t1u", "hg", "t2u+gu", "gg+hg", "t1u+t2u+hu", "ag+t1g+gg+hg"]
print("Reduction: characters at 0,72,144,120,180 deg; norm; content")
for l in range(7):
    content = reduce_character(traces[l])
    assert content == claimed[l]
    row = " ".join(f"{traces[l][i].mean() + 1e-12:.4f}" for i in members)
    print(f"l={l}: {row}; {np.mean(traces[l][:60]**2):.3f}; {content}")

# Multipoles of twelve equal charges at the vertices
print("Largest |sum of P_L| over 80 sample directions, 12 vertices")
sizes = {}
for L in range(1, 11):
    sizes[L] = abs(eval_legendre(L, points @ vertices.T).sum(axis=1)).max()
    assert (sizes[L] > 0.1) == (L in (6, 10))
    assert L in (6, 10) or sizes[L] < 1e-9
print("  " + ", ".join(f"L={L}: {sizes[L]:.3f}" for L in (2, 4, 6, 8, 10)))

# Ligand field on a shell, by quadrature of the full Coulomb potential
nodes, weights = np.polynomial.legendre.leggauss(40)
phi = 2*pi*np.arange(80)/80
z_grid, phi_grid = np.meshgrid(nodes, phi, indexing="ij")
rho = np.sqrt(1 - z_grid**2)
sphere = np.stack([rho*np.cos(phi_grid), rho*np.sin(phi_grid), z_grid],
                  axis=-1).reshape(-1, 3)
sphere_weights = np.repeat(weights*2*pi/80, 80)
ratio = 0.5


def ligand_levels(l, ligands):
    potential = (1/np.sqrt(1 + ratio**2 - 2*ratio*(sphere @ ligands.T))).sum(axis=1)
    Y = harmonics(l, sphere)
    return np.linalg.eigh(Y.T @ ((sphere_weights*potential)[:, None]*Y))


print(f"Ligand field, r/R = {ratio}, energies in e^2/(4 pi eps0 R)")
for l in range(7):
    energy, vectors = ligand_levels(l, vertices)
    found, output = [], []
    for level in group_levels(energy, 1e-8):
        U = vectors[:, level]
        label = reduce_character(np.einsum("ia,rij,ja->r", U, matrices[l], U))
        found.append(label)
        output.append(f"{label} {energy[level].mean():.6f}")
    assert sorted(found) == sorted(claimed[l].split("+"))
    assert abs(energy.mean() - len(vertices)) < 1e-9
    if l in (2, 3, 5, 6):
        print(f"  icosahedron l={l}: " + ", ".join(output))
octahedron = np.concatenate([np.eye(3), -np.eye(3)])
energy, _ = ligand_levels(2, octahedron)
octahedral = group_levels(energy, 1e-8)
assert [len(level) for level in octahedral] == [3, 2]
print("  octahedron l=2: " + ", ".join(
    f"{len(v)}-fold {energy[v].mean():.6f}" for v in octahedral))

# C60 cage and Hueckel levels
raw_sites = np.array([(2*a + b)/3 for a, b in pairs])
distance = np.linalg.norm(raw_sites[:, None] - raw_sites[None], axis=2)
shortest = distance[distance > 1e-9].min()
bonded = (abs(distance - shortest) < 1e-8).astype(float)
assert np.all(bonded.sum(axis=1) == 3)
sites = raw_sites/np.linalg.norm(raw_sites, axis=1)[:, None]
site_images = [np.argmax(sites @ (sites @ R).T, axis=0) for R in operations]
assert all(len(set(image)) == 60 for image in site_images)
eigenvalues, orbitals = np.linalg.eigh(-bonded)
levels, electrons = [], 60
print(f"C60 Hueckel: {len(sites)} sites, {int(bonded.sum()/2)} equal bonds")
print("x (E = alpha + x beta), degeneracy, label, electrons")
for level in group_levels(eigenvalues, 1e-7):
    V = orbitals[:, level]
    label = reduce_character(np.array([np.sum(V*V[i]) for i in site_images]))
    occupation = min(electrons, 2*len(level))
    electrons -= occupation
    x = -eigenvalues[level].mean()
    levels.append((x, label, occupation, V))
    print(f"  {x:.4f}, {len(level)}, {label}, {occupation}")
homo_index = max(i for i, level in enumerate(levels) if level[2] > 0)
homo, lumo, following = levels[homo_index:homo_index + 3]
assert homo[1] == "hu" and homo[2] == 2*homo[3].shape[1]
assert lumo[1] == "t1u" and following[1] == "t1g"
upper_t2u = [level for level in levels if level[1] == "t2u"][-1]
assert upper_t2u[2] == 0 and upper_t2u[0] < following[0]


def parent_weight(V, l):
    """Mean weight of a level in the span of sampled degree-l harmonics."""
    basis, _ = np.linalg.qr(harmonics(l, sites))
    return np.sum((basis.T @ V)**2)/V.shape[1]


homo_weight = parent_weight(homo[3], 5)
lumo_weight = parent_weight(lumo[3], 5)
next_weight = parent_weight(following[3], 6)
assert homo_weight > 0.5 and lumo_weight > 0.5
assert abs(next_weight - 1) < 1e-8
print(f"Electrons held by shells l=0..4: {sum(2*(2*l + 1) for l in range(5))}")
print(f"HOMO-LUMO gap: {homo[0] - lumo[0]:.4f} |beta|")
print(f"Weight of HOMO hu in l=5 span: {homo_weight:.4f}")
print(f"Weight of LUMO t1u in l=5 span: {lumo_weight:.4f}")
print(f"Weight of LUMO t1u in l=1 span: {parent_weight(lumo[3], 1):.4f}")
print(f"Weight of next level t1g in l=6 span: {next_weight:.4f}")
print(f"Weight of upper t2u in l=5 span: {parent_weight(upper_t2u[3], 5):.4f}")
print(f"Weight of upper t2u in l=3 span: {parent_weight(upper_t2u[3], 3):.4f}")
print("no test failed")
```

It prints:

```
Characters by class (angle in degrees, number of rotations)
angle 0, size 1: a=1.0000 t1=3.0000 t2=3.0000 g=4.0000 h=5.0000
angle 72, size 12: a=1.0000 t1=1.6180 t2=-0.6180 g=-1.0000 h=0.0000
angle 144, size 12: a=1.0000 t1=-0.6180 t2=1.6180 g=-1.0000 h=0.0000
angle 120, size 20: a=1.0000 t1=0.0000 t2=0.0000 g=1.0000 h=-1.0000
angle 180, size 15: a=1.0000 t1=-1.0000 t2=-1.0000 g=0.0000 h=1.0000
Reduction: characters at 0,72,144,120,180 deg; norm; content
l=0: 1.0000 1.0000 1.0000 1.0000 1.0000; 1.000; ag
l=1: 3.0000 1.6180 -0.6180 0.0000 -1.0000; 1.000; t1u
l=2: 5.0000 0.0000 0.0000 -1.0000 1.0000; 1.000; hg
l=3: 7.0000 -1.6180 0.6180 1.0000 -1.0000; 2.000; t2u+gu
l=4: 9.0000 -1.0000 -1.0000 0.0000 1.0000; 2.000; gg+hg
l=5: 11.0000 1.0000 1.0000 -1.0000 -1.0000; 3.000; t1u+t2u+hu
l=6: 13.0000 1.6180 -0.6180 1.0000 1.0000; 4.000; ag+t1g+gg+hg
Largest |sum of P_L| over 80 sample directions, 12 vertices
  L=2: 0.000, L=4: 0.000, L=6: 5.249, L=8: 0.000, L=10: 2.313
Ligand field, r/R = 0.5, energies in e^2/(4 pi eps0 R)
  icosahedron l=2: hg 12.000000
  icosahedron l=3: gu 11.985577, t2u 12.019231
  icosahedron l=5: t2u 11.988053, hu 11.995853, t1u 12.018858
  icosahedron l=6: gg 11.988589, hg 11.996414, t1g 12.012390, ag 12.026405
  octahedron l=2: 3-fold 5.958333, 2-fold 6.062500
C60 Hueckel: 60 sites, 90 equal bonds
x (E = alpha + x beta), degeneracy, label, electrons
  3.0000, 1, ag, 2
  2.7566, 3, t1u, 6
  2.3028, 5, hg, 10
  1.8202, 3, t2u, 6
  1.5616, 4, gu, 8
  1.0000, 9, gg+hg, 18
  0.6180, 5, hu, 10
  -0.1386, 3, t1u, 0
  -0.3820, 3, t1g, 0
  -1.3028, 5, hg, 0
  -1.4383, 3, t2u, 0
  -1.6180, 5, hu, 0
  -2.0000, 4, gg, 0
  -2.5616, 4, gu, 0
  -2.6180, 3, t2g, 0
Electrons held by shells l=0..4: 50
HOMO-LUMO gap: 0.7566 |beta|
Weight of HOMO hu in l=5 span: 0.9965
Weight of LUMO t1u in l=5 span: 0.9761
Weight of LUMO t1u in l=1 span: 0.0003
Weight of next level t1g in l=6 span: 1.0000
Weight of upper t2u in l=5 span: 0.9660
Weight of upper t2u in l=3 span: 0.0003
no test failed
```
